# Oxygen Impingement at One Microtorr and the Correction for Capture

## A clean silicon surface in dilute oxygen

A silicon wafer lies in a vacuum chamber that contains a trace of oxygen, held at a pressure of one microtorr ($10^{-6}$ torr). Its surface has just been cleaned. The surface can take up oxygen from the gas no faster than the gas delivers it, which raises a question of supply: how many oxygen molecules reach each unit of area per second?

For a gas in equilibrium the answer is

$$\Phi=\frac{p}{\sqrt{2\pi mkT}}, \tag{1}$$

where $\Phi$ is the number of molecules striking unit area per unit time, $p$ the pressure, $m$ the mass of one molecule, $k$ Boltzmann's constant and $T$ the gas temperature. For O$_2$ at 300 K and one microtorr it gives about $3.6\times10^{14}$ strikes per cm$^2$ per second.

A surface that oxidizes is not in equilibrium with the gas, because it keeps some of the molecules. Let $s$ be the sticking probability, the fraction of strikes that end in capture. If captured molecules are not released again, the gas at the surface approaches equilibrium as $s\to0$, and the first correction in $s$ shows which pressure belongs in equation (1).

## Assumptions and the velocity distribution

The gas is dilute and classical, so $p$, $T$ and the number density $n$ are related as in an ideal gas. It has no overall drift. The surface is flat, and its area is the geometric area. The flux counts molecules, not atoms, and strikes, not reactions.

Let the $z$ axis point from the gas into the surface. A molecule with $v_z>0$ is approaching. In equilibrium the normal velocity has the Maxwell distribution

$$g(v_z)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv_z^2/2kT},\qquad \int_{-\infty}^{\infty}g\,dv_z=1 .$$

The components $v_x$ and $v_y$ carry molecules along the surface and do not affect how many reach it, so they can be integrated out.

## Density from pressure

Pressure is the momentum given to unit area per unit time. In a short time $dt$, molecules with normal velocity $v_z>0$ reach an area $A$ if they lie in a slanted column of volume $A v_z\,dt$. The number in this column with normal velocity in $dv_z$ is $n\,g(v_z)\,dv_z\,A v_z\,dt$. If each rebounds with its normal velocity reversed, it gives the wall momentum $2mv_z$. Dividing by $A\,dt$ and summing,

$$p=\int_0^\infty 2mv_z\,n v_z\,g\,dv_z
=2nm\int_0^\infty v_z^2\,g\,dv_z .$$

The integrand is even, so twice the half-range integral is the full-range integral:

$$p=nm\int_{-\infty}^{\infty}v_z^2\,g\,dv_z=nm\langle v_z^2\rangle .$$

To find the average, note that $dg/dv_z=-(mv_z/kT)\,g$, so $v_z g=-(kT/m)\,dg/dv_z$. Integration by parts gives

$$\langle v_z^2\rangle=-\frac{kT}{m}\int_{-\infty}^{\infty}v_z\frac{dg}{dv_z}\,dv_z
=-\frac{kT}{m}\Big[v_zg\Big]_{-\infty}^{\infty}+\frac{kT}{m}\int_{-\infty}^{\infty}g\,dv_z=\frac{kT}{m}.$$

The boundary term vanishes because the Gaussian falls faster than $v_z$ grows. Hence

$$p=nkT,\qquad n=\frac{p}{kT}. \tag{2}$$

## The equilibrium flux

The same column counts the strikes. Each molecule now contributes one instead of $2mv_z$:

$$\Phi=n\int_0^\infty v_z\,g\,dv_z .$$

Using $v_zg=-(kT/m)\,dg/dv_z$ once more,

$$\Phi=-\frac{nkT}{m}\Big[g\Big]_0^\infty=\frac{nkT}{m}\,g(0)
=\frac{nkT}{m}\sqrt{\frac{m}{2\pi kT}}=n\sqrt{\frac{kT}{2\pi m}} . \tag{3}$$

Inserting $n=p/kT$ gives equation (1), since $\sqrt{kT}/kT=1/\sqrt{kT}$.

There is a useful second reading in terms of the mean speed $\bar v$. The distribution of speeds $v$ is proportional to $v^2e^{-av^2}$ with $a=m/2kT$; the factor $v^2$ comes from the area of a sphere in velocity space. The mean is therefore

$$\bar v=\frac{\int_0^\infty v^3e^{-av^2}dv}{\int_0^\infty v^2e^{-av^2}dv}.$$

For the numerator, put $w=v^2$, so that $v^3dv=\tfrac12w\,dw$. The integral becomes $\tfrac12\int_0^\infty we^{-aw}dw=1/(2a^2)$. For the denominator, start from $\int_0^\infty e^{-av^2}dv=\tfrac12\sqrt{\pi/a}$ and differentiate with respect to $a$. The left side gives $-\int_0^\infty v^2e^{-av^2}dv$ and the right side $-\tfrac14\sqrt\pi\,a^{-3/2}$. Therefore

$$\bar v=\frac{1}{2a^2}\,\frac{4a^{3/2}}{\sqrt\pi}=\frac{2}{\sqrt{\pi a}}=\sqrt{\frac{8kT}{\pi m}} .$$

Since $\tfrac14\sqrt8=1/\sqrt2$, equation (3) is the same as

$$\Phi=\tfrac14 n\bar v . \tag{4}$$

The quarter has two sources. Half of the molecules are approaching. Among these, if $\theta$ is the angle to the $z$ axis, the mean direction cosine is

$$\frac{\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta}{\int_0^{\pi/2}\sin\theta\,d\theta}=\frac{1/2}{1}=\frac12 .$$

The product $n\bar v$ would be the flux if every molecule flew straight at the surface with the mean speed.

## Numbers for oxygen

One microtorr is $1.33322\times10^{-4}$ Pa. The molar mass 31.998 g/mol gives $m=5.31339\times10^{-26}$ kg, and at 300 K the thermal energy is $kT=4.14195\times10^{-21}$ J. Then

$$\sqrt{2\pi mkT}=3.71859\times10^{-23}\ \text{kg m/s},$$

$$\Phi=\frac{1.33322\times10^{-4}}{3.71859\times10^{-23}}
=3.585\times10^{18}\ \text{m}^{-2}\,\text{s}^{-1}.$$

One square metre contains $10^4$ square centimetres, so

$$\Phi=3.585\times10^{14}\ \text{cm}^{-2}\,\text{s}^{-1}\approx3.6\times10^{14}\ \text{cm}^{-2}\,\text{s}^{-1}.$$

Equation (4) shows how such a thin gas can deliver so much. The density is $3.219\times10^{16}$ m$^{-3}$ and the mean speed is 445.5 m/s. In one second the surface receives as many molecules as are contained in a column of height $\bar v/4\approx111$ m.

Two numerical checks, shown in the output below, support the result. Direct integration over the velocity distribution gives $3.5853\times10^{14}$ cm$^{-2}$ s$^{-1}$. Counting the wall strikes of a million randomly launched molecules in a box gives $3.586\times10^{14}$ in the same unit.

The role of temperature depends on what is held fixed. At fixed pressure, equation (1) gives $\Phi\propto T^{-1/2}$: heating raises the speed as $T^{1/2}$ but lowers the density as $T^{-1}$. If all the gas is at 1000 K at the same pressure, the flux is $1.964\times10^{14}$ cm$^{-2}$ s$^{-1}$, or 0.5477 of its 300 K value. In a sealed vessel heated as a whole, with no gain or loss of gas, $n$ is fixed instead, and equation (3) gives $\Phi\propto T^{1/2}$.

## First correction: a surface that captures molecules

Suppose now that the surface keeps a fraction $s$ of the molecules that strike it. The sample is small compared with the chamber, the other walls do not absorb, and an inlet holds the pressure far from the sample at $p$. Molecules travel from the walls to the sample without colliding on the way.

The last assumption can be checked. A molecule with collision cross-section $\sigma$ travels a distance of order $1/(n\sigma)$ between collisions. Even with a generous round value $\sigma=1$ nm$^2=10^{-18}$ m$^2$, this is $1/(3.2\times10^{16}\times10^{-18})\approx31$ m, much longer than an ordinary chamber.

The approaching molecules therefore still have the 300 K Maxwell distribution set by the walls. They have no means of knowing what will happen to them at the surface. The strike rate remains $\Phi=p/\sqrt{2\pi mkT}$, with $p$ the pressure far away, whatever the value of $s$.

The departing molecules are fewer, and this changes the conditions at the surface. Let $p_s$ be the normal force per unit area on the sample, evaluated by a momentum balance across a plane just outside it. The approaching molecules bring in momentum at the rate

$$nm\int_0^\infty v_z^2\,g\,dv_z=\tfrac12nkT=\tfrac12p ,$$

which is half of the full-range integral found earlier. The departing molecules have $v_z<0$. They carry negative $z$ momentum away, so their recoil pushes the surface in the positive direction and adds to the force. If they leave with the same thermal distribution of velocities, but reduced in number by the factor $1-s$, their contribution is $\tfrac12(1-s)p$. Hence

$$p_s=\tfrac12p+\tfrac12(1-s)p=p\left(1-\frac s2\right). \tag{5}$$

A captured molecule delivers its momentum once, on arrival; a returning one also supplies a recoil. The density next to the surface is reduced by the same factor, because half of it belongs to approaching molecules and half, before the reduction, to departing ones:

$$n_s=\tfrac12n+\tfrac12(1-s)n=n\left(1-\frac s2\right).$$

Expressed through the pressure at the surface, the strike rate is

$$\Phi=\frac{p_s}{\sqrt{2\pi mkT}}\;\frac{1}{1-s/2}
=\frac{p_s}{\sqrt{2\pi mkT}}\left(1+\frac s2+\frac{s^2}{4}+\cdots\right). \tag{6}$$

The leading term is the equilibrium formula with local pressure. The first correction is $+s/2$: for a given local pressure, more molecules must be arriving, since fewer departing ones help to produce that pressure. After the first correction the remainder, relative to the leading term, is

$$\frac{1}{1-s/2}-1-\frac s2=\frac{1-(1+s/2)(1-s/2)}{1-s/2}=\frac{s^2/4}{1-s/2}.$$

For $s=0.01$ the correction is 0.5% of the leading term, and the remainder is about $2.5\times10^{-5}$ of it. For $s=1$ nothing returns, and $p_s=p/2$. The leading term then gives half of the true strike rate and the corrected expression three quarters of it. The expansion is useful for weak capture; for strong capture the closed form in equation (6) should be used.

The estimate of $3.6\times10^{14}$ cm$^{-2}$ s$^{-1}$ thus needs no capture correction if one microtorr is the pressure far from the sample. It needs one if that value is the pressure at the sample itself.

## A second case: a hot wafer in a cool chamber

Suppose now that the wafer is heated while the chamber walls stay near room temperature. Let the wafer be at $T_w$ and the walls at $T$. The approaching molecules come from the walls, so the temperature in equation (1) is still $T$.

Assume that the molecules which return from the wafer leave with a thermal distribution at $T_w$. For such a stream, described by a density parameter $n_w$, the particle flux is $n_w\sqrt{kT_w/2\pi m}$ by equation (3), and the momentum flux is $\tfrac12n_wkT_w$. Their ratio is the momentum per departing molecule:

$$\frac{\tfrac12n_wkT_w}{n_w\sqrt{kT_w/2\pi m}}=\tfrac12\sqrt{2\pi mkT_w}.$$

In a steady state the departing particle flux is $(1-s)\Phi$. Multiplying by the momentum per molecule and inserting equation (1), the recoil contribution is $\tfrac12(1-s)p\sqrt{T_w/T}$, and

$$\frac{p_s}{p}=\frac12\left[1+(1-s)\sqrt{\frac{T_w}{T}}\,\right]. \tag{7}$$

For $T_w=T$ this returns equation (5). For a small temperature difference, write $T_w=T(1+\delta)$, so that $\sqrt{T_w/T}\approx1+\delta/2$. Dropping the product $s\delta$ and higher terms,

$$\frac{p_s}{p}\approx1-\frac s2+\frac\delta4 .$$

Capture lowers the force on the surface, and heating raises it.

For a wafer at 1000 K in a 300 K chamber, $\delta$ is not small and equation (7) itself is needed. The printed flux ratio 0.5477 is $\sqrt{300/1000}$, so $\sqrt{T_w/T}=1/0.5477=1.826$. With negligible capture, $p_s/p=\tfrac12(1+1.826)=1.41$. The force per unit area on the wafer is 41% above the chamber pressure, while the number of strikes is unchanged. The lower flux $1.964\times10^{14}$ cm$^{-2}$ s$^{-1}$ applies when the arriving gas is itself at 1000 K and its pressure is still one microtorr.

## From strikes to the first oxygen on silicon

To judge the size of the flux, compare it with the number of surface atoms. An ideal, unreconstructed Si(001) plane has two atoms per square of side $a=0.54310$ nm, the lattice parameter. The site density is

$$N_s=\frac{2}{a^2}=6.781\times10^{14}\ \text{cm}^{-2}.$$

Each site is struck on average $3.585/6.781=0.529$ times per second, or once every 1.89 s.

Let $c$ be the number of captured oxygen atoms per surface silicon atom. Each captured molecule brings two atoms. If both remain and $s$ is constant,

$$\frac{dc}{dt}=\frac{2s\Phi}{N_s}=\frac1\tau,\qquad \tau=\frac{N_s}{2s\Phi}. \tag{8}$$

Starting from a clean surface, $c=t/\tau$, and $c=1$ is reached at $t=\tau$. For $s=1$ this takes 0.946 s, half the mean time between strikes on a site. For the chosen value $s=0.01$ it takes 94.6 s. A simulation of random arrivals and captures gave 95.7 s, which is 1.2% longer. It followed $10^4$ captures, for which the expected relative scatter is $1/\sqrt{10^4}=1\%$, so the difference is of the size that chance produces.

Constant sticking is itself a leading approximation, valid while the surface is nearly clean. Suppose that capture requires one free site and that each oxygen atom blocks one site. The sticking probability is then $s(1-c)$, where $s$ now denotes its clean-surface value, and

$$\frac{dc}{dt}=\frac{1-c}{\tau}
\quad\Rightarrow\quad
t=-\tau\ln(1-c)=\tau\left(c+\frac{c^2}{2}+\cdots\right).$$

If capture instead requires two free sites, found independently, the factor is $(1-c)^2$. Integrating $dc/(1-c)^2=dt/\tau$ from the clean surface gives

$$t=\tau\left(\frac1{1-c}-1\right)=\frac{\tau c}{1-c}=\tau\left(c+c^2+\cdots\right).$$

Both models have the same leading term, which is fixed by the gas supply and the clean-surface sticking. They differ in the first correction, which depends on the capture mechanism. At $c=0.1$ the corrections are 5% and 10% of the leading time. At $c=1$ both times diverge, so in these models $\tau$ sets the time scale of the early uptake and is not the time to complete a layer. Neither model is claimed to describe real silicon in detail; they show how far the linear estimate can be trusted.

## When the supply estimate fails

The pressure must be maintained. To provide one oxygen atom per surface silicon atom, the gas must give up $N_s/2$ molecules per unit area. At one microtorr these occupy a column of height

$$\frac{N_s}{2n}=\frac{6.781\times10^{18}\ \text{m}^{-2}}{2\times3.219\times10^{16}\ \text{m}^{-3}}\approx105\ \text{m}.$$

A sealed chamber whose volume divided by the wafer area is less than this does not hold enough oxygen. Its pressure falls during the uptake, and so does the flux. A steady inlet is therefore part of the assumptions behind the collection times.

The flux formula also fails for a directed beam, whose velocities are not those of a gas at rest, and for a sample placed so that other absorbing surfaces fill much of its view. On a rough surface, the count refers to the flat area spanned by the sample, and a molecule may strike several facets before it leaves.

Finally, $\Phi$ limits how fast oxygen can be taken from the gas, because no more molecules can be captured than arrive. It does not by itself give an oxidation rate. Once an oxide film covers the silicon, transport through the film and reaction at its inner boundary can be slower than the supply, and the growth rate then has to be found from those processes.

## Numbers as computed

```
pressure: 1.0e-06 torr
pressure: 1.33322e-04 Pa
gas temperature: 300 K
Boltzmann constant: 1.380649e-23 J/K
thermal energy kT: 4.14195e-21 J
molar mass of O2: 31.998 g/mol
mass of one O2 molecule: 5.31339e-26 kg
number density: 3.2188e+16 per m^3
mean speed: 445.54 m/s
fraction approaching wall: 0.5000 (no unit)
mean cosine of those approaching: 0.5000 (no unit)
square root of 2 pi m k T: 3.71859e-23 kg m/s
flux, formula: 3.5853e+18 per m^2 per s
flux, formula: 3.5853e+14 per cm^2 per s
flux, quadrature: 3.5853e+14 per cm^2 per s
flux, counted in box: 3.586e+14 per cm^2 per s
molecules launched in box: 1000000 (count)
overcount n*vbar: 1.4341e+15 per cm^2 per s
hot gas temperature: 1000 K
flux of hot gas, same pressure: 1.9637e+14 per cm^2 per s
hot-to-300 K flux ratio: 0.5477 (no unit)
silicon lattice parameter: 0.54310 nm
atoms per cell face in one (001) plane: 2 (count)
Si(001) site density: 6.7806e+14 per cm^2
strikes per site: 0.5288 per s
mean time between strikes on a site: 1.891 s
collection time at s = 1: 0.946 s
collection time at s = 0.01: 94.6 s
simulated time at s = 0.01: 95.7 s
```
